# Projected width of a sharp interface tilted in a foil

## The problem

A film of LaMnO$_3$ has been grown on a perovskite that contains no manganese. A cross-section foil of thickness $t=50$ nm is viewed in a transmission electron microscope, with the beam along the foil normal. The interface is flat and perfectly sharp: manganese is present at full concentration on one side and absent on the other. The interface plane makes an angle $\theta=1^\circ$ with the beam, because it is rotated about its trace, the line in which it meets the foil surface.

(a) How wide is the interface in projection?

(b) A manganese map of this foil, made by electron energy loss, shows a gradual rise instead of a step. Does the rise show that the two materials have intermixed?

For the geometry, the electrons are taken as parallel straight rays.

## A tempting solution

One degree is a small angle, and its cosine is very nearly one. Inside the foil the interface has length $t/\cos\theta$ instead of $t$. The tilt therefore changes the geometry by

$$
\frac{t}{\cos\theta}-t\simeq \frac{t\theta^2}{2}
=\frac{50\ \text{nm}\times(0.01745)^2}{2}\simeq 0.008\ \text{nm}.
$$

This is far less than the cell edge of LaMnO$_3$, roughly 0.39 nm. The interface should thus appear as a step, and a gradual rise must come from intermixing.

## Where the fault lies

The arithmetic is right, but it answers another question. It gives the change in the length of the interface, measured along the interface itself. The image shows displacements across the beam.

The two quantities depend on the tilt in different ways. Reversing the tilt leaves the length unchanged, so the length is an even function of $\theta$ and its change begins with $\theta^2$. The sideways displacement between the top and bottom of the interface changes sign when the tilt is reversed. It is an odd function, and here it begins with a term proportional to $\theta$. A small angle suppresses the second-order effect far more strongly than the first-order one.

## The right solution

Let $z$ run along the beam, with $z=0$ at mid-foil, so that the surfaces are at $z=\pm t/2$. Let $x$ run across the beam, perpendicular to the interface trace. The interface is the plane

$$
x=z\tan\theta .
$$

It meets the two surfaces at

$$
x_\pm=\pm\frac t2\tan\theta=\pm0.436\ \text{nm}.
$$

Projection along $z$ leaves $x$ unchanged. The projected width is the distance between these two traces:

$$
w=x_+-x_-=t\tan\theta
=50\ \text{nm}\times0.017455=0.873\ \text{nm}.
$$

The answer to (a) is $w=0.87$ nm, or about 2.2 cells. Tracing rays through the tilted plane in three dimensions gives the same 0.8728 nm.

### Which tilt is meant

Suppose instead that the interface is perpendicular to the foil and the whole foil is tilted by $\theta$ about the trace. The interface segment between the surfaces then has fixed length $t$ and makes the angle $\theta$ with the beam. Its component across the beam is

$$
w'=t\sin\theta=0.8726\ \text{nm}.
$$

The two conventions differ by $t(\tan\theta-\sin\theta)\simeq t\theta^3/2=0.0001$ nm here, and both round to 0.87 nm.

If this foil is tilted by one degree about the normal of the interface, the beam stays within the interface plane and the projected width is zero. As long as the foil stays nearly normal to the beam, the angle that matters is the one between the beam and the interface plane, which need not equal the reading of a stage tilt.

## What the map shows

Consider a ray at position $x$ with $|x|\le w/2$. It crosses the interface at depth $z_i=x/\tan\theta$. Let the manganese side be $x>z\tan\theta$, which is the same as $z<z_i$. The ray then travels in LaMnO$_3$ from $z=-t/2$ to $z=z_i$, and the fraction of its path spent there is

$$
C(x)=\frac{1}{t}\left(\frac{x}{\tan\theta}+\frac t2\right)
=\frac12+\frac{x}{t\tan\theta}
=\frac12+\frac xw .
$$

Outside the strip, $C$ is 0 or 1. If the manganese signal is proportional to the path length in LaMnO$_3$, the map shows a linear ramp. It reaches 10 % at $x=-0.4w$ and 90 % at $x=+0.4w$, so the 10–90 % distance is

$$
0.8\,w=0.8\times0.873\ \text{nm}=0.70\ \text{nm}.
$$

This treats LaMnO$_3$ as a continuum, although the ramp spans only 2.2 cells. Manganese lies on planes 0.39 nm apart, and each plane projects to a box of width $w$. Parallel rays would therefore give a staircase, with levels 0.45, 0.89 and 1.34 of the mean signal. The 10 mrad probe considered below smooths this to a ripple of about 3 % and a 10–90 % distance of 0.67 nm, so the rise remains gradual.

The answer to (b) is no. A sharp, tilted interface produces a gradual rise by itself. Intermixing is not excluded, but the rise alone does not establish it. Changing the tilt by a known amount helps to separate the two, because for parallel rays and small angles the geometric part is proportional to the angle between the beam and the interface plane, and it vanishes when that angle is zero.

### How well must the tilt and thickness be known?

Since the derivative of $\tan\theta$ is $1/\cos^2\theta$, small changes in thickness and angle give

$$
\mathrm dw=\tan\theta\,\mathrm dt+\frac{t}{\cos^2\theta}\,\mathrm d\theta .
$$

An angular error of $0.1^\circ$, or 1.745 mrad, changes $w$ by 0.087 nm. A thickness error of 10 %, or 5 nm, changes it by $0.017455\times5\ \text{nm}=0.087$ nm. The changes agree to this precision because $w\simeq t\theta$ at small angles, and each error is one tenth of its factor.

To keep the projected width within one cell edge $a=0.39$ nm, the tilt must satisfy

$$
t\tan\theta\le a,\qquad
\theta\le\arctan\frac at=\arctan\frac{0.39}{50}=0.447^\circ .
$$

This condition holds for a 50 nm foil and parallel rays. It does not guarantee a measured width of one cell, since the probe and scattering add their own blur.

## When the rays are not parallel

A scanning probe is a cone of rays. Let it be focused at mid-foil and uniformly filled up to the semi-angle $\alpha=10$ mrad. A ray aimed at probe position $X$ has slope $s$ in the $x$ direction and follows $x=X+sz$. At depth $z$ it is in LaMnO$_3$ when

$$
X+sz>z\tan\theta,
\qquad\text{that is,}\qquad
X>z(\tan\theta-s).
$$

Each pair $(z,s)$ thus contributes a step at $X_0=z(\tan\theta-s)$. The measured profile is the average of these steps, and its derivative is the distribution of $X_0$.

Depth and slope are independent, and both have zero mean. For uniform depth, $\langle z^2\rangle=t^2/12$. For a uniformly filled disc of angles with radial angle $\rho$,

$$
\langle\rho^2\rangle=\frac{1}{\alpha^2}\int_0^\alpha \rho^2\,2\rho\,\mathrm d\rho=\frac{\alpha^2}{2},
\qquad
\langle s^2\rangle=\frac12\langle\rho^2\rangle=\frac{\alpha^2}{4}.
$$

The factor one half arises because the two transverse directions share $\rho^2$ equally. The variance of the step position is

$$
\langle X_0^2\rangle
=\langle z^2\rangle\left(\tan^2\theta-2\tan\theta\,\langle s\rangle+\langle s^2\rangle\right)
=\frac{t^2}{12}\left(\tan^2\theta+\frac{\alpha^2}{4}\right).
$$

A linear ramp of width $W$ has a uniform derivative with variance $W^2/12$. The ramp of equal variance therefore has

$$
W=t\sqrt{\tan^2\theta+\frac{\alpha^2}{4}}
=50\ \text{nm}\times\sqrt{(0.017455)^2+(0.005)^2}
=0.908\ \text{nm}.
$$

Convergence raises the equivalent width by 4.0 % relative to $w$. This width measures the variance of the ray profile; the 10–90 % distance does not grow with it, and is 0.695 nm for rays against 0.698 nm without convergence. The ray picture is marginal here, because $\lambda/\alpha^2=25$ nm at 200 kV equals $t/2$. For a coherent probe from a sharp-edged aperture the intensity falls off as $r^{-3}$, so the variance diverges and $W$ has no wave-optical counterpart; the 10–90 % distance for such a probe is 0.75 nm. Counting path elements over the whole cone gives the same 0.908 nm. When $\theta=0$ the formula leaves $W=t\alpha/2=0.25$ nm, so even a perfectly aligned interface is blurred by a convergent probe. The 10–90 % distance is then 0.19 nm for rays and 0.26 nm for the coherent probe, which already gives 0.17 nm in a vanishingly thin foil.

## Two lengths that do not shrink with the foil

**Diffraction.** At focus, an aberration-free, coherently filled aperture gives the amplitude

$$
2\int_0^1 J_0(k\alpha r u)\,u\,\mathrm du
=\frac{2J_1(k\alpha r)}{k\alpha r},
\qquad k=\frac{2\pi}{\lambda},
$$

where $r$ is the distance from the centre and $J_0$, $J_1$ are Bessel functions. The integral follows from $\mathrm d[yJ_1(y)]/\mathrm dy=yJ_0(y)$. The first zero of $J_1$ is at 3.832. At 200 kV the wavelength is $\lambda=2.508$ pm, and the first dark ring has radius

$$
r_1=\frac{3.832\,\lambda}{2\pi\alpha}=0.153\ \text{nm}.
$$

**Range of the inelastic interaction.** An electron can excite an atom that it passes at a distance $b$. For speed $v$ and Lorentz factor $\gamma$, its transverse field at the atom varies with time $\tau$ as $\gamma b/(b^2+\gamma^2v^2\tau^2)^{3/2}$. An energy loss $E$ requires the Fourier component at $\omega=E/\hbar$. With $y=\gamma v\tau/b$ and $\xi=\omega b/(\gamma v)$, the ratio of this component to the zero-frequency one is

$$
\frac{\int_0^\infty \cos(\xi y)(1+y^2)^{-3/2}\,\mathrm dy}
{\int_0^\infty(1+y^2)^{-3/2}\,\mathrm dy}
=\xi K_1(\xi).
$$

The denominator equals 1, and the numerator is an integral form of the modified Bessel function $K_1$. The ratio falls exponentially for $\xi\gg1$, so $\xi=1$ sets a natural range:

$$
b_E=\frac{\gamma\hbar v}{E}=\frac{\gamma\,(pv)\,\lambda}{2\pi E}.
$$

The second form uses $\hbar=p\lambda/2\pi$, with $p$ the momentum. For the Mn L edge, at roughly 640 eV,

$$
b_E=\frac{1.391\times343.7\times10^3\ \text{eV}\times2.508\times10^{-3}\ \text{nm}}
{2\pi\times640\ \text{eV}}=0.298\ \text{nm}.
$$

At this distance the component is still 0.602 of its static value. This is a field amplitude; the excitation probability follows its square, 0.36. The longitudinal field, left out here, has a component 0.30 on the same scale. The range is a scale for the interaction, not the width of an atom's image.

At fixed angles, $w$ and $W$ are proportional to $t$, whereas $r_1$ and $b_E$ do not depend on it. Thinning the foil therefore reduces the geometric blur but leaves these two lengths unchanged.

## Elastic scattering

Nuclei deflect electrons, and a deflected electron drifts sideways. To estimate how often the drift exceeds $w$, take an atom of atomic number $Z$ with the potential energy

$$
V(r)=-\frac{Z\kappa}{r}e^{-r/a_Z},\qquad
\kappa=\frac{e^2}{4\pi\varepsilon_0},\qquad
a_Z=a_0Z^{-1/3},
$$

where $a_0$ is the Bohr radius. The first Born approximation, with electron mass $\gamma m$ and wavevector change $q$, gives the amplitude

$$
f=\frac{2\gamma m Z\kappa}{\hbar^2q}\int_0^\infty e^{-r/a_Z}\sin(qr)\,\mathrm dr
=\frac{2\gamma mZ\kappa}{\hbar^2}\,\frac{1}{q^2+a_Z^{-2}},
$$

because the integral equals $q/(q^2+a_Z^{-2})$. For a small scattering angle $\varphi$, $q=k\varphi$. Define $\theta_Z=1/(ka_Z)$ and $\eta=Z\kappa/(\hbar v)$. Since $\gamma m=p/v=\hbar k/v$, the prefactor is $2\gamma mZ\kappa/\hbar^2=2k\eta$, and

$$
f=\frac{2\eta/k}{\varphi^2+\theta_Z^2}.
$$

The cross-section for scattering beyond $\varphi$ is

$$
\sigma(>\varphi)=\int_\varphi^\infty |f|^2\,2\pi\varphi'\,\mathrm d\varphi'
=\frac{4\pi\eta^2}{k^2}\,\frac{1}{\varphi^2+\theta_Z^2}.
$$

Scattering at a distance $h$ before the exit face shifts the electron there by $h\varphi$. The shift exceeds $w$ if $\varphi>w/h$. With $n$ atoms of this kind per volume and $L=w/\theta_Z$, the mean number of such events per electron is

$$
\begin{aligned}
N_Z&=n\int_0^t\sigma(>w/h)\,\mathrm dh
=\frac{4\pi n\eta^2}{k^2}\int_0^t\frac{h^2\,\mathrm dh}{w^2+\theta_Z^2h^2}\\
&=\frac{4\pi n\eta^2}{k^2\theta_Z^2}\int_0^t\left(1-\frac{L^2}{L^2+h^2}\right)\mathrm dh\\
&=4\pi n\eta^2a_Z^2\left[t-L\arctan\frac tL\right].
\end{aligned}
$$

For lanthanum, $\eta=0.60$ and $\theta_Z=29.0$ mrad, so $a_Z=\lambda/(2\pi\theta_Z)=0.0138$ nm and $L=30.1$ nm. One La atom per cell gives $n=1/(0.39\ \text{nm})^3=16.9\ \text{nm}^{-3}$. The bracket is 19.0 nm, and $N_{\rm La}\simeq0.27$. Manganese adds 0.07 and the three oxygen atoms 0.03, for a total of 0.37 events per electron when the whole foil is treated as LaMnO$_3$.

This is a mean number of events, not a fraction of electrons. It counts shifts in any transverse direction, measured at the exit face, where the shift from a single deflection is largest. Fewer events shift an electron by more than $w$ across the interface before it excites manganese inside the foil. It is also an estimate of size: $\eta=0.60$ is not small, so the Born approximation is poor for lanthanum, and the crystal has been replaced by independent atoms. An eikonal treatment of the same potential lowers the total to 0.31, Thomas–Fermi screening in the Molière form lowers it to 0.33, and both together to 0.29. The estimate therefore gives no reliable size for the blur, but it gives no ground for neglecting elastic scattering when electrons are accepted at all angles.

The collection aperture changes this. Let it also have a semi-angle of 10 mrad. If a collected electron is deflected once, at distance $h$ before the exit, its slopes $s_1$ before and $s_2$ after both have magnitude at most $\alpha$. Its sideways travel from the entry point obeys

$$
|s_1(t-h)+s_2h|\le\alpha(t-h)+\alpha h=\alpha t=0.50\ \text{nm}.
$$

This is an upper bound, not a typical shift. An electron deflected more than once can exceed it, and exciting manganese itself counts as a deflection.

## What a real foil may change

A thinner foil or a smaller tilt reduces the projected width. A larger probe semi-angle increases the convergence term but reduces the diffraction radius $r_1$, which is proportional to $1/\alpha$, so it does not always widen the measured profile. The interface of a real film also need not be flat. If part of the interface is displaced by one cell, the projected strip can widen by up to 0.39 nm, from 0.87 to 1.26 nm. Near a crystal axis, electrons may also be guided along atomic columns. The signal then need not be proportional to path length, and the linear ramp can be distorted; that effect has not been sized here.

The value 0.87 nm is thus the projected width of the interface plane. A measured width also contains the probe, the range of the energy-loss signal, the scattering and any steps in the interface, and these must be accounted for before any remainder is assigned to intermixing.

## Computed values

```
Foil thickness: 50.0 nm
Interface tilt: 1.00 degree = 17.453 mrad
tan(tilt): 0.017455; sin(tilt): 0.017452
Trace position on each surface: +/- 0.4364 nm
Projected width, t tan(tilt): 0.8728 nm
Projected width, rounded: 0.87 nm
Projected width by ray tracing: 0.8728 nm
Whole foil tilted, t sin(tilt): 0.8726 nm
Whole foil tilted, ray tracing: 0.8726 nm
Foil tilted about interface normal: 0.0000 nm
10-90 % distance, 0.8 w: 0.6982 nm
10-90 % distance by path counting: 0.6980 nm
Width change for 0.1 degree more tilt: 0.0873 nm
Width change for 10 % more thickness: 0.0873 nm
LaMnO3 cell edge (rough input): 0.39 nm
Projected width in cells: 2.24
Tilt giving one cell of width: 0.447 degree
Accelerating voltage: 200 kV
Probe and collection semi-angle (input): 10.0 mrad
Energy loss, Mn L edge (rough input): 640 eV
Lorentz factor: 1.3914; speed / c: 0.6953
Electron wavelength: 2.508 pm
Momentum times speed: 343.7 keV
Equivalent width with convergent probe: 0.9079 nm
Same width by path counting: 0.9078 nm
Increase due to convergence: 4.0 %
Diffraction, first dark ring radius: 0.153 nm
Inelastic interaction range: 0.298 nm
Impulse at that range / static value: 0.602
La: screening angle 29.0 mrad, wandering events 0.2731 per electron
Mn: screening angle 22.1 mrad, wandering events 0.0685 per electron
O: screening angle 15.1 mrad, wandering events 0.0275 per electron
All atoms: wandering events 0.37 per electron
Born parameter Z alpha_fs c/v for La: 0.60
Largest shift, collected, one scattering: 0.50 nm
```
